# Energy convergence thresholds and the two-fifths retraction of a silicide edge

A model silicide film 10 nm thick, held at 1100 K, retracts 2297 nm from its edge in 4878 s and then breaks. At that moment its position grows locally as time to the power 0.420. The late-time law for this motion has the power $2/5$. Why is the exponent close to $2/5$, why is it not equal to it, and how accurately must the energies behind the 4878 s be known?

The last question concerns a setting found in electronic-structure programs: the total-energy threshold at which the self-consistency cycle stops. Calculated energies enter the retraction through the surface energy, the diffusion barrier and the contact angle, each with its own sensitivity. The retraction law has to come first.

## The model

The film lies on a flat, rigid substrate, has isotropic surface energy $\gamma$, and is uniform along its edge. Its height is $h(x,t)$, with film to the right of the edge $x_0(t)$ and thickness $h_0$ far away. Let $s$ be arc length, $\theta$ the surface angle and $\kappa=\theta_s$ the curvature, negative on a crest. Subscripts denote derivatives.

An atomic unit of volume $\Omega$ has excess chemical potential $-\gamma\Omega\kappa$. With surface diffusivity $D_s$ and $\nu$ mobile units per area, the volume flux along the surface is
$$
\Phi=-\Omega\frac{D_s\nu}{k_BT}\,\partial_s(-\gamma\Omega\kappa)=B\kappa_s,
\qquad B=\frac{D_s\gamma\Omega^2\nu}{k_BT}.
$$
Taking $\nu=\Omega^{-2/3}$ gives $B=D_s\gamma\Omega^{4/3}/k_BT$. Conservation of volume reads $h_t=-\Phi_x$. With $S=1+h_x^2$, $\partial_s=S^{-1/2}\partial_x$ and $\kappa=h_{xx}S^{-3/2}$, this becomes
$$
h_t=-B\,\partial_x\!\left[S^{-1/2}\partial_x\!\left(h_{xx}S^{-3/2}\right)\right].
$$

Let $\xi=x-x_0(t)$ and $U=dx_0/dt$. The derivative at fixed $x$ equals $h_t-Uh_\xi$ at fixed $\xi$, so in the frame of the edge
$$
h_t=Uh_\xi-B\,\partial_\xi\kappa_s. \qquad (1)
$$
At $\xi=0$ the height is zero, the slope is $m=\tan\alpha$ for contact angle $\alpha$, and no material leaves, so $\kappa_s=0$. The extra condition, beyond the two that a fourth-order equation needs at a boundary, determines $U$.

Integrating (1) over the film gives
$$
\frac{d}{dt}\int_0^\infty(h-h_0)\,d\xi
=U\,[h]_0^\infty-B\,[\kappa_s]_0^\infty=Uh_0. \qquad (2)
$$
The excess area in the ridge therefore equals $h_0x_0$ plus a constant set by the initial profile. The ridge holds the material swept up by the edge.

## Why the power is two fifths

Define a length $\ell$ by $U=B/\ell^3$. A ridge of width $\ell$ has height of order $m\ell$ and area of order $m\ell^2$, so $x_0\sim m\ell^2/h_0$. In (1), $h_t$ is of order $m\ell/t$ and $Uh_\xi$ of order $mU$. Their ratio is $\ell/(Ut)\sim\ell/x_0\sim h_0/(m\ell)$, which is small for a large ridge.

At leading order we drop $h_t$ and let the distant film height be zero on the scale of the ridge. Integrating (1) from the edge, where $h$ and $\kappa_s$ both vanish, leaves $B\kappa_s=Uh$. With lengths in units of $\ell$ and $y=h/\ell$,
$$
y_s=\sin\theta,\qquad \theta_{ss}=y. \qquad (3)
$$
Far from the edge $\theta$ is small, so $y_{sss}=y$, with solutions $e^{ks}$ and $k^3=1$. The root $k=1$ grows and must be absent. Removing it, with $y(0)=0$ and $\theta(0)=\alpha$, fixes the remaining unknown $\theta_s(0)$. The ridge then has area $a(\alpha)\ell^2$.

Equating this to $h_0x_0$ gives $\ell=(h_0x_0/a)^{1/2}$. Hence
$$
\frac{dx_0}{dt}=B\left(\frac{a}{h_0x_0}\right)^{3/2},
\qquad x_0^{3/2}dx_0=B\left(\frac a{h_0}\right)^{3/2}dt .
$$
The left side integrates to $\tfrac25x_0^{5/2}$, so
$$
x_0=\left[\frac52B\left(\frac a{h_0}\right)^{3/2}t\right]^{2/5}. \qquad (4)
$$
The edge slows because its ridge grows: the curvature gradient falls as $\ell^{-2}$ while the height to be moved rises as $\ell$, so $U\propto\ell^{-3}$.

For small slopes, (3) becomes $F'''=F$ with $h=m\ell F(\eta)$ and $\eta=\xi/\ell$. The decaying roots are $-\tfrac12\pm i\sqrt3/2$. The conditions $F(0)=0$, $F'(0)=1$ select
$$
F=\frac2{\sqrt3}e^{-\eta/2}\sin\frac{\sqrt3\eta}2,
\qquad
\hat F(p)=\int_0^\infty e^{-p\eta}F\,d\eta=\frac1{p^2+p+1}. \qquad (5)
$$
Since $\hat F(0)=1$, the area is $m\ell^2$ and $a\to m$. At $45^\circ$ the full equation (3) gives $a=0.743$, while $m=1$; the small-slope area is too large there.

## Why the exponent is still above its limit

The original film thickness supplies the first correction. At small slope write $h=m\ell F(\eta)+h_0G(\eta)$. From $x_0\simeq m\ell^2/h_0$ we get $U=2m\ell\dot\ell/h_0$, so $\dot\ell=Uh_0/(2m\ell)$. At fixed $\xi$,
$$
\partial_t(m\ell F)=m\dot\ell(F-\eta F')
=\frac{Uh_0}{2\ell}(F-\eta F').
$$
The $G$ terms on the right of (1) are $(Uh_0/\ell)(G'-G'''')$, because $B/\ell^4=U/\ell$. Therefore
$$
G''''-G'=-\tfrac12(F-\eta F'),
$$
with $G(0)=G'(0)=G'''(0)=0$ and $G(\infty)=1$.

Take the Laplace transform and put $Q=p^2+p+1$. The transform of $\eta F'$ is $-(p\hat F)'$, so that of $F-\eta F'$ is
$$
2\hat F+p\hat F'=\frac2Q-\frac{p(2p+1)}{Q^2}=\frac{p+2}{Q^2}.
$$
Thus
$$
(p^4-p)\hat G=pG''(0)-\frac{p+2}{2Q^2}.
$$
Without a growing mode $\hat G$ is finite at $p=1$, where the left side vanishes. Since $Q(1)=3$, $G''(0)=3/18=1/6$. Near $p=0$, $Q^{-2}=1-2p+\cdots$, so the right side is $p/6-(1-3p/2)=-1+5p/3$. Division by $-p$ gives
$$
\hat G=\frac1p-\frac53+\cdots,\qquad
\int_0^\infty(G-1)\,d\eta=-\frac53 .
$$
The first term confirms $G(\infty)=1$. Equation (2) now gives, up to a constant,
$$
x_0=\frac{m\ell^2}{h_0}-\frac53\ell .
$$

At any angle the same expansion has the form $x_0=(a/h_0)\ell^2+c\,\ell$. Set $b=ch_0/a$. From $dt=\ell^3dx_0/B$,
$$
t=\frac1B\int\left(\frac{2a\ell}{h_0}+c\right)\ell^3d\ell
=\frac{2a\ell^5}{5Bh_0}\left(1+\frac{5b}{8\ell}\right).
$$
The local exponent is
$$
\frac{d\ln x_0}{d\ln t}=\frac{Ut}{x_0}
\simeq\frac25\left(1+\frac{5b}{8\ell}-\frac b\ell\right)
=\frac25-\frac{3b}{20\ell}. \qquad (6)
$$
At small slope $b=-5h_0/(3m)$, and the exponent is $2/5+h_0/(4m\ell)$. It approaches its limit from above.

Putting the same $t$ into (4) gives $(a\ell^2/h_0)(1+b/4\ell)$. The true position divided by that of the law is therefore $1+3b/(4\ell)$. Since $b$ is negative, the edge lags behind (4).

## Why the film breaks first

Extrema of $F$ satisfy $\tan(\sqrt3\eta/2)=\sqrt3$. The crest has phase $\pi/3$; the valley behind it has phase $4\pi/3$, so $\eta_v=8\pi/(3\sqrt3)$. There
$$
F(\eta_v)=-e^{-\eta_v/2}=-0.0891 .
$$
Numerical inversion of $\hat G$ gives $G(\eta_v)=1.3045$. A small shift of the minimum matters only at the next order, because $F'(\eta_v)=0$. The valley height is thus
$$
h_v\simeq1.3045\,h_0-0.0891\,m\ell .
$$
It vanishes at $m\ell/h_0=14.65$; direct integration of (1) at small slope gives 14.25. Pinch-off comes at a finite ridge size, before the correction in (6) has disappeared.

## Integrating the moving edge

The algorithm stores cell averages $h_i$ in the edge frame. Cells widen away from the edge, so one grid resolves a ridge that grows. Differences of neighbouring averages give face slopes $p$; differences of $p/\sqrt{1+p^2}$ give cell curvatures, and differences of these give face fluxes. Each internal flux leaves one cell and enters the next, which conserves area.

For time step $\Delta t$ and ratio $r$ to the preceding step, the implicit formula is
$$
\frac{1+2r}{1+r}h^{n+1}-(1+r)h^n+\frac{r^2}{1+r}h^{n-1}
=\Delta t\,h_t^{n+1}.
$$
It is correct for quadratics in time. Measure $\tau$ from the new time in units of $\Delta t$, so the older points are $-1$ and $-(1+r)/r$. Inserting $1$, $\tau$ and $\tau^2$ gives $0$, $1$ and $0$, the required derivatives.

The speed is an additional unknown. If the first cell has width $\Delta$ and slope $p_1$ at its inner face, a quadratic profile with $h(0)=0$ has average
$$
h_0^{\rm cell}=\frac{m\Delta}{2}+\frac{\Delta^2}{6}\,\frac{p_1-m}{\Delta}
=\Delta\left(\frac m3+\frac{p_1}6\right).
$$
Let $R$ be the residual of the time step, $J$ its height derivative, $q$ its speed derivative, $C$ the residual of this edge condition and $e$ its gradient. Newton's equations are $J\delta h+q\,\delta U=-R$ and $e\cdot\delta h=-C$. Solve $Jz=-R$ and $Jw=q$. Then $\delta h=z-w\,\delta U$, and the second equation gives $\delta U=(e\cdot z+C)/(e\cdot w)$.

The integration starts from $h/h_0=1-e^{-3X/2}(1+X/2)$, with $X=m\xi/h_0$, and each time step is 4% longer than the last. At $45^\circ$, doubling the grid stretching and raising the growth to 8% changes the pinch-off time by $-0.21\%$ and the distance by $-0.06\%$.

## Reading the example

The example has $\alpha=45^\circ$, $\gamma=1.5$ J/m$^2$, $\Omega=0.0385$ nm$^3$ and $D_s=10^{-8}$ cm$^2$/s. These give $B=1.284\times10^6$ nm$^4$/s and a time unit $h_0^4/B=10^4/(1.284\times10^6)=0.00779$ s.

| Time (s) | Edge (nm) | Law (4) (nm) | Local exponent |
|---:|---:|---:|---:|
| 48.8 | 310 | 399 | 0.458 |
| 488 | 862 | 1001 | 0.433 |
| 4878 | 2297 | 2515 | 0.420 |

At pinch-off $\ell=186.6$ nm. A fit to the integrated motion for $\ell>12h_0$, including the formal continuation described below, gives $c=-1.542$, so $b=-1.542\times10/0.743=-20.8$ nm. Equation (6) predicts $0.4+0.15\times20.8/186.6=0.417$, close to 0.420. The predicted position ratio is $1-0.75\times20.8/186.6=0.916$; the table gives $2297/2515=0.913$. The film thickness thus accounts for most of both departures.

Two tests address the limit itself. A quadratic in $h_0/\ell$, fitted to the local exponent between $\ell=5h_0$ and pinch-off, extrapolates to 0.399. Equation (1) can also be continued formally after its valley passes below the substrate. This is not a physical film, but at $\ell/h_0=39.8$ its exponent is 0.408, in line with (6). The area fitted from the motion is 0.7434, against 0.7432 from (3).

## What the energy threshold must deliver

Measured in units of $h_0$ and $h_0^4/B$, the problem contains $\alpha$ and the scaled initial profile. With these fixed, $B$ changes the pinch-off time as $t_*\propto h_0^4/B$ and leaves the pinch-off distance unchanged. If $D_s\propto e^{-E_a/k_BT}$ with a fixed prefactor, small errors at fixed $\alpha$ obey
$$
\delta\ln t_*=\frac{\delta E_a}{k_BT}-\frac{\delta\gamma}{\gamma}. \qquad (7)
$$
At a fixed late time, (4) gives $\delta\ln x_0=-\tfrac25\,\delta\ln t_*$. A distance is therefore less demanding than a lifetime.

**Barrier.** For an assumed $E_a=2$ eV, heating from 1100 to 1110 K multiplies $D_s$ by 1.209. Thus $(E_a/k_BT)(10/1110)=\ln1.209=0.190$, which gives $E_a/k_BT=21.1$ and $k_BT=0.095$ eV. A 10% lifetime error from the barrier corresponds to about 0.009 eV.

The stopping threshold is not itself the remaining energy error. Suppose the error shrinks by a constant factor $0<f<1$ per cycle, $E_n-E_\infty=Kf^n$. The last change has size $|K|f^{n-1}(1-f)$, so the remaining error is $f/(1-f)$ times that change. A barrier is a difference of two energies, whose errors may add. To keep the self-consistency error below $\varepsilon$, the threshold $\tau$ on the energy of the whole cell should satisfy
$$
\tau\leq\frac{1-f}{2f}\,\varepsilon .
$$
Giving this source one tenth of the 0.009 eV budget, with slow convergence $f=0.9$, yields $\tau\simeq5\times10^{-5}$ eV. If a program expects a threshold per atom, the value to enter is $\tau$ divided by the number of atoms in the cell. If convergence is not geometric, tighten $\tau$ until the barrier itself stops changing.

**Surface energy.** A slab of $N$ formula units with two equal faces of area $A$ has $\gamma=(E_{\rm slab}-Ne_{\rm bulk})/2A$. Its relative error is at most
$$
\frac{|\delta E_{\rm slab}|+N|\delta e_{\rm bulk}|}{2A\gamma}.
$$
The bulk error is multiplied by $N$, so a thicker slab needs a tighter bulk energy.

**Contact angle.** Force balance at the edge gives $\cos\alpha=\rho=(\gamma_{\rm sub}-\gamma_{\rm int})/\gamma$, from the substrate and interface energies. At small slope, lengths along the film scale as $h_0/m$ and $t_*\propto h_0^4/(Bm^4)$. Since $m=\sqrt{1-\rho^2}/\rho$,
$$
\delta\ln m=-\frac{\delta\rho}{\rho(1-\rho^2)},
\qquad \delta\ln t_*\simeq\frac{4\,\delta\rho}{\alpha^2}
$$
at fixed $B$ and small $\alpha$. The film's own surface energy also enters $\rho$. If $\gamma_{\rm sub}-\gamma_{\rm int}$ is held fixed, $\delta\rho=-\rho\,\delta\gamma/\gamma$, and the total effect of an error in $\gamma$ at small $\alpha$ is
$$
\delta\ln t_*\simeq-\left(1+\frac4{\alpha^2}\right)\frac{\delta\gamma}{\gamma}.
$$
The term in (7) is only the first part of this. For the 45° example, integrating the motion at 44° and 46° gives a total factor of about $-5.7$ in place of $-(1+4/\alpha^2)$. A 10% lifetime error then corresponds to an error of about 1.8% in $\gamma$, with $\gamma_{\rm sub}-\gamma_{\rm int}$ held fixed. For a film that nearly wets its substrate, the contact angle can set the strictest demand on the energies.

A tight threshold does not repair the density functional, the basis, the Brillouin-zone sampling or a missing vibrational prefactor. Once its contribution to the lifetime error, including the part that acts through the contact angle, is small beside theirs, tightening it further does not improve the predicted lifetime.

## Where a real film departs

The parameters are rough values for an epitaxial cobalt disilicide film on silicon; $D_s$ is the least certain, and the time scales as its inverse. The digits of 4878 s therefore serve to check the calculation, not to predict the life of a real film. Among the effects estimated below, an isolated grain boundary acts soonest. For a small-slope groove with side slope $m_g$, the kink adds a source to the linear equation, $h_t=-Bh_{xxxx}+2m_gB\,\delta''(x)$. Its Fourier solution, evaluated at the boundary, gives the depth
$$
\frac{2m_g}{\pi}(Bt)^{1/4}\int_0^\infty\frac{1-e^{-u^4}}{u^2}du
=\frac{2\Gamma(3/4)}{\pi}m_g(Bt)^{1/4},
$$
where integration by parts and $v=u^4$ give the last form. For a boundary energy of $0.4\gamma$, balance gives $\sin\theta_g=0.2$, and the groove reaches 10 nm in 12 s. In this estimate a film is cut at an isolated boundary about 400 times sooner than its edge pinches off. Closely spaced boundaries behave differently. Between parallel boundaries a distance $L$ apart, the surface settles into a shallow arc and the groove stops at a depth $m_gL/6$ below the mean height. With $m_g=0.204$ this reaches 10 nm only if $L$ exceeds about 290 nm, so finer grains need not cut the film in this way.

The ridge may also break along its length. On a cylinder of radius $R$, a ripple of wavenumber $k$ changes the curvature in proportion to $k^2-R^{-2}$ and grows at rate $Bk^2(R^{-2}-k^2)$. The maximum is $B/(4R^4)$, so the growth time is $4R^4/B$. Using the pinch-off ridge, the radius of a circle of equal area gives 167 s, and the radius of curvature at the crest gives $1.2\times10^5$ s. These estimates lie on either side of 4878 s, so they do not settle whether the edge stays straight.

A surface energy $\gamma_0(1+0.02\cos4\theta)$ changes the stiffness $\gamma+\gamma''$ by up to 30%, and the local driving force with it; facets require a different model. An equal strain of 0.2% in both in-plane directions, with a biaxial modulus of 200 GPa, gives an elastic energy density 0.24 times the capillary one at the final crest. This ratio grows as the square of the strain and would be about 8.6 at 1.2%, roughly the full room-temperature lattice mismatch with silicon. Neglecting strain therefore assumes that most of the mismatch has relaxed. The linear chemical potential is safer late than early: its exponent $\gamma\Omega|\kappa|/k_BT$ is 0.38 at curvature $1/h_0$ and 0.016 at the contact line at pinch-off. The 4878 s is thus a lifetime for the straight, unfaceted edge of a largely relaxed single-crystal film. The numerical output lists the values behind these estimates.

## Table of computed values

```
Ridge area / tan(angle) at 1 deg: 0.99987
Ridge area a at 45 deg: 0.7432
Area from full evolution: 0.7434
Ridge crest / ell, ridge equation: 0.4172
Ridge crest / ell, evolution: 0.4172
Small-slope area from evolution: 1.0000
Small-slope correction, theory: -1.6667
Small-slope correction, evolution: -1.6762
Full-curvature correction, evolution: -1.5422
Valley slope, theory: -0.08906
Valley slope, evolution: -0.08904
Valley offset, theory: 1.3045
Valley offset, evolution: 1.3002
Small-slope pinch ell, estimate: 14.65
Small-slope pinch ell, evolution: 14.25
Small-slope exponent at pinch-off: 0.4202
Small-slope pre-pinch extrapolation: 0.3988
Full pre-pinch extrapolation: 0.3992
Small-slope late formal exponent: 0.4066
Full late formal exponent: 0.4084
Late formal ell/h0, full: 39.83
Coarse-grid change in pinch time: -0.21 %
Coarse-grid change in pinch distance: -0.06 %
Film thickness: 10.0 nm; temperature: 1100 K
Surface energy: 1.50 J/m2
Surface diffusivity: 1.0e-08 cm2/s
Formula volume: 0.0385 nm3
Coefficient B: 1.2840e+06 nm4/s
Time unit h0^4/B: 0.00779 s
t=48.8 s: x=309.7 nm, law=398.6 nm, exponent=0.4575
t=487.8 s: x=861.6 nm, law=1001.3 nm, exponent=0.4333
t=4877.9 s: x=2296.7 nm, law=2515.2 nm, exponent=0.4196
Pinch-off time: 4877.9 s = 1.355 h
Pinch-off retraction: 2296.6 nm
Pinch-off ell: 186.6 nm
Pinch-off ridge height: 79.2 nm
Grain-boundary / surface energy: 0.40
Grain-boundary groove-through time: 12.1 s
Ridge break-up time, area radius: 166.5 s
Ridge break-up time, crest radius: 123674.3 s
Fourfold energy anisotropy: 2.0 %
Resulting stiffness change: 30.0 %
Strain: 0.20 %; modulus: 200 GPa
Elastic / capillary energy density: 0.238
Gibbs-Thomson exponent at curvature 1/h0: 0.380
Gibbs-Thomson exponent at pinch-off: 0.0157
Activation energy for estimate: 2.0 eV
Diffusivity factor for +10 K: 1.209
```
